\section*{Elastic constants of cubic and hexagonal crystals by point-group averaging, part 1}

(Sections cited here and not found follow in the later parts.)

A crystal that is squeezed, stretched or sheared by a small amount stores energy and pushes back with a stress proportional to the deformation. The deformation is a $3\times3$ matrix and so is the stress, so the constants of proportionality form an array with four indices and $3^4=81$ entries. One way to obtain these constants from an electronic-structure calculation is to deform the cell, compute total energies or stresses, and fit. The cost depends on how many entries are independent, and when no symmetry is imposed the raw numbers that come back can contain noise which breaks the symmetry that the crystal is known to have. Two questions follow. How many independent constants does a crystal of given symmetry possess, and how is a noisy array turned into the nearest array with the right symmetry? Averaging over the point group answers both.

Hartree atomic units are used throughout: lengths in bohr, energies in hartree (Ha), and stresses and elastic constants in Ha/bohr$^3$. Latin indices run over the Cartesian directions $1,2,3$ (also called $x,y,z$), and repeated indices are summed. The crystal is at zero temperature and free of external fields, and its energy is the ground-state energy for fixed nuclei.

\section*{(a) From 81 to 21 components}

\textbf{Problem.} A homogeneous deformation moves each point $\mathbf{x}$ of a reference crystal to $F\mathbf{x}$, with $F_{ij}=\delta_{ij}+u_{ij}$ and $\det F>0$. Let $W=E/V_0$ be the energy per reference volume, twice continuously differentiable. Show that $W$ depends only on the Lagrangian strain $\eta=\tfrac12(F^{T}F-1)$, that $C_{ijkl}=\partial^2W/\partial\eta_{ij}\partial\eta_{kl}$ at $\eta=0$ has at most 21 independent entries, and find when $C$ equals $\partial^2W/\partial F_{ij}\partial F_{kl}$.

\medskip\noindent\textbf{Solution.} The Hamiltonian of electrons and nuclei is unchanged when all particles are rotated, reflected or translated together, so $W(QF)=W(F)$ for every orthogonal matrix $Q$. The matrix $F^TF$ is symmetric and positive definite and has a symmetric positive square root $U$. Put $Q=FU^{-1}$. Then $Q^TQ=U^{-1}F^TFU^{-1}=U^{-1}U^2U^{-1}=1$, so $Q$ is orthogonal, $F=QU$, and $W(F)=W(U)$. Since $U=(1+2\eta)^{1/2}$, the energy is a function of $\eta$ alone. The geometric content is that a bond vector $\mathbf{r}$ acquires the squared length $|F\mathbf{r}|^2=\mathbf{r}\cdot(1+2\eta)\mathbf{r}$, so $\eta$ fixes all distances.

The matrix $\eta$ is symmetric and has six independent entries, so a derivative with respect to $\eta_{12}$ at fixed $\eta_{21}$ needs a convention. We extend $W$ to arbitrary matrices $M$ by evaluating it at $\tfrac12(M+M^T)$. The entries $M_{ij}$ and $M_{ji}$ then enter only through their sum, and the two derivatives are equal. The Taylor expansion reads
\begin{equation}
W=W_0+\sigma_{ij}\eta_{ij}+\tfrac12 C_{ijkl}\,\eta_{ij}\eta_{kl}+\dots ,
\label{eq:taylor}
\end{equation}
with $\sigma_{ij}=\sigma_{ji}$ and with the minor symmetries
\begin{equation}
C_{ijkl}=C_{jikl}=C_{ijlk}.
\end{equation}
The convention loses nothing. A part $X_{ij}=-X_{ji}$ of any coefficient gives $X_{ij}\eta_{ij}=X_{ji}\eta_{ji}=-X_{ij}\eta_{ij}=0$ (rename the dummy indices, then use both symmetries), so it cannot affect the energy. Each index pair now takes six distinct values, labelled by the Voigt map
\begin{equation}
11,\,22,\,33,\,23,\,13,\,12\;\to\;1,\,2,\,3,\,4,\,5,\,6 ,
\end{equation}
and $C_{IJ}$ means $C_{ijkl}$ with no numerical factor. This leaves $6\times6=36$ entries. Mixed second derivatives of a twice continuously differentiable function commute, which gives the major symmetry
\begin{equation}
C_{ijkl}=C_{klij},\qquad C_{IJ}=C_{JI}.
\end{equation}
A symmetric $6\times6$ matrix has 6 diagonal and $6\cdot5/2=15$ off-diagonal entries, 21 in all. The major symmetry rests on the existence of an energy function. A general linear map between symmetric tensors, such as the photoelastic response, stops at 36.

For the derivative with respect to $F$, insert $F=1+u$ in the definition of the strain:
\begin{equation}
\eta_{ab}=\tfrac12\left(u_{ab}+u_{ba}\right)+\tfrac12u_{ca}u_{cb}.
\end{equation}
In \eqref{eq:taylor} the symmetries of $\sigma$ and $C$ allow $\tfrac12(u_{ab}+u_{ba})$ to be replaced by $u_{ab}$, so to second order in $u$
\begin{equation}
W=W_0+\sigma_{ab}u_{ab}+\tfrac12\sigma_{ab}u_{ca}u_{cb}+\tfrac12C_{abcd}u_{ab}u_{cd}.
\end{equation}
The linear term is the work per volume done on the reference state, which identifies $\sigma$ as the stress present in it, positive for tension. Differentiating the third term with respect to $u_{ij}$ gives $\tfrac12(\sigma_{jb}u_{ib}+\sigma_{aj}u_{ia})=\sigma_{jb}u_{ib}$, and a second derivative with respect to $u_{kl}$ gives $\sigma_{jl}\delta_{ik}$. Therefore
\begin{equation}
A_{ijkl}\equiv\frac{\partial^2W}{\partial F_{ij}\partial F_{kl}}=C_{ijkl}+\delta_{ik}\sigma_{jl}.
\label{eq:stressterm}
\end{equation}
The extra term is unchanged under $ij\leftrightarrow kl$ but not under $i\leftrightarrow j$. For example $A_{1212}-A_{1221}=\delta_{11}\sigma_{22}-\delta_{12}\sigma_{21}=\sigma_{22}$. Only for a stress-free reference is $A=C$.

The same condition governs Hooke's law. Let $\tau_{kl}=\partial W/\partial\eta_{kl}=\sigma_{kl}+C_{klmn}\eta_{mn}$. The true stress $\sigma^{c}$ in the deformed body of volume $V=V_0\det F$ is defined by the work $\delta E=V\,\mathrm{tr}(\sigma^{c}\,\delta F\,F^{-1})$. On the other hand $\delta\eta=\tfrac12(\delta F^TF+F^T\delta F)$ and $\tau$ is symmetric, so $\delta E=V_0\,\mathrm{tr}(\tau F^T\delta F)=V_0\,\mathrm{tr}(F\tau F^T\,\delta F F^{-1})$, where the cyclic property of the trace was used after inserting $F^{-1}F$. Hence $\sigma^c=F\tau F^T/\det F$. If $\sigma=0$, then $\tau$ is already of first order and $\sigma^c_{ij}=C_{ijkl}u_{kl}$ to that order. If $\sigma\neq0$, the factors $F$, $F^T$ and $1/\det F$ add first-order terms proportional to $\sigma$. For a cell that was not relaxed to zero stress, second derivatives of the energy with respect to $u$ and slopes of the true stress against $u$ therefore differ from $C$ by terms proportional to $\sigma$.

A cell with more than one atom has internal coordinates $w_\alpha$, the shifts of the sublattices against each other, with positions $F(\mathbf{x}+\mathbf{w})$. The argument above shows that $W=W(\eta,w)$. If the atoms feel no force in the reference state, the second-order energy is
\begin{equation}
W_2=\tfrac12H_{ijkl}\eta_{ij}\eta_{kl}+\eta_{ij}\Lambda_{ij\alpha}w_\alpha+\tfrac12K_{\alpha\beta}w_\alpha w_\beta ,
\end{equation}
with $K$ symmetric and, for a stable structure, positive definite. Setting $w=0$ gives the clamped constants $H$. Setting $\partial W_2/\partial w_\alpha=0$ gives $w_\alpha=-K^{-1}_{\alpha\beta}\Lambda_{kl\beta}\eta_{kl}$. On substitution the second term becomes $-\eta\Lambda K^{-1}\Lambda^T\eta$ and the third $+\tfrac12\eta\Lambda K^{-1}\Lambda^T\eta$, so the relaxed constants are
\begin{equation}
C_{ijkl}=H_{ijkl}-\Lambda_{ij\alpha}K^{-1}_{\alpha\beta}\Lambda_{kl\beta}.
\label{eq:relaxed}
\end{equation}
The correction has the minor symmetries because $\Lambda_{ij\alpha}=\Lambda_{ji\alpha}$, and the major one because $K^{-1}$ is symmetric. It can only lower the strain energy.

\section*{(b) What a point-group operation demands}

\textbf{Problem.} The point group $G$ is the set of orthogonal matrices $R$ for which some translation $\mathbf{t}$ exists such that $\mathbf{x}\to R\mathbf{x}+\mathbf{t}$ maps the crystal onto itself. Derive the condition on $C$, and show that only proper rotations need be considered.

\medskip\noindent\textbf{Solution.} Let $X$ be the set of atomic positions with their species, so that $X=RX+\mathbf{t}$. Applying $F$ gives $FX=FRX+F\mathbf{t}$, and a translation costs no energy, so $W(F)=W(FR)$. An orthogonal factor on the left is also free, so $W(F)=W(R^TFR)$; this form keeps the determinant positive when $R$ is improper. The strain belonging to $R^TFR$ is $\tfrac12(R^TF^TRR^TFR-1)=R^T\eta R$, and so
\begin{equation}
W(R^T\eta R)=W(\eta).
\end{equation}
This holds for the clamped energy, where every atom follows $F$, and for the relaxed energy, because the operation only relabels the set of internal configurations over which the minimum is taken. The translation $\mathbf{t}$ has dropped out, so a screw axis or a glide plane acts like the plain rotation or mirror. The hexagonal close-packed structure has no atom on a six-fold axis, yet its six-fold screw axis puts the $60^\circ$ rotation in $G$.

With $(R^T\eta R)_{ij}=R_{ai}\eta_{ab}R_{bj}$, the quadratic terms of the two sides are
\begin{equation}
\tfrac12R_{ai}R_{bj}R_{ck}R_{dl}C_{ijkl}\,\eta_{ab}\eta_{cd}=\tfrac12C_{abcd}\,\eta_{ab}\eta_{cd}.
\end{equation}
Both coefficient arrays have the minor and major symmetries, so differentiating twice returns each array itself, and they are equal. Define the linear map $D(R)$ on the 81-dimensional space of rank-four tensors by
\begin{equation}
\left(D(R)C\right)_{ijkl}=R_{ia}R_{jb}R_{kc}R_{ld}\,C_{abcd}.
\label{eq:D}
\end{equation}
The condition is $D(R)C=C$ for all $R\in G$. Three properties are needed. Applying \eqref{eq:D} twice multiplies the matrices in each slot, $R_{ia}R'_{ap}=(RR')_{ip}$, so $D(R)D(R')=D(RR')$. The matrix element of $D(R)$ between $ijkl$ and $abcd$ is a product of four elements of $R$, so $D(R)^T=D(R^T)=D(R^{-1})=D(R)^{-1}$, and $D(R)$ is orthogonal with respect to the scalar product $C\cdot C'=C_{ijkl}C'_{ijkl}$. Finally $D(-R)=(-1)^4D(R)=D(R)$.

The last property lets each $R$ be replaced by its proper partner $\tilde R=(\det R)R$, which has determinant $(\det R)^3\det R=+1$. The map $R\to\tilde R$ respects products, so its image is a group of proper rotations, and $\tilde R=1$ only for $R=\pm1$. If $G$ contains the inversion $-1$, every proper element is hit twice and the image is the proper subgroup: $T_h\to T$, $O_h\to O$, $C_{6h}\to C_6$, $D_{6h}\to D_6$. Otherwise the map is one to one. Write $C_n$ also for the rotation by $360^\circ/n$. A mirror with normal $\mathbf{n}$ reverses $\mathbf{n}$ and keeps the plane, so it is $-1$ times the two-fold rotation about $\mathbf{n}$. In $T_d$ the six mirrors with $\langle110\rangle$ normals become two-fold rotations about $\langle110\rangle$, and the six rotoreflections $C_4^{\pm1}\cdot(-C_2)=-C_4^{\mp1}$ become four-fold rotations, so $T_d\to O$. The element $-C_6$ has square $C_3$ and cube $-C_2$, which is the horizontal mirror, so it generates $C_{3h}$, and $C_{3h}\to C_6$. Adding horizontal two-fold axes gives $D_{3h}\to D_6$, and the six vertical mirrors of $C_{6v}$ become six horizontal two-fold axes, so $C_{6v}\to D_6$. The five cubic groups reduce to $T$ and $O$, and the seven hexagonal groups to $C_6$ and $D_6$.

\section*{(c) The group average as a projector}

\textbf{Problem.} For a group with $|G|$ elements define $P=|G|^{-1}\sum_{R\in G}D(R)$. Show that $P$ is the orthogonal projector onto the invariant tensors, and express the number $N$ of independent elastic constants as a sum of traces.

\medskip\noindent\textbf{Solution.} For fixed $R'\in G$, the product $R'R$ runs once through the whole group as $R$ does, because $R'R_1=R'R_2$ implies $R_1=R_2$. Hence
\begin{equation}
D(R')P=\frac1{|G|}\sum_RD(R'R)=P .
\end{equation}
Averaging this over $R'$ gives $P^2=P$. The inverse $R^{-1}$ also runs once through the group, so $P^T=|G|^{-1}\sum_RD(R^{-1})=P$. Every tensor of the form $PC$ is invariant, since $D(R')PC=PC$, and an invariant tensor obeys $PC=|G|^{-1}\sum_RC=C$. The range of $P$ is therefore exactly the space of invariant tensors.

The index symmetries are handled in the same way. The swaps $i\leftrightarrow j$, $k\leftrightarrow l$ and $ij\leftrightarrow kl$ generate a group of $2\cdot2\cdot2=8$ permutations of the four slots. Each acts on the 81 components as an orthogonal permutation matrix, and by the argument just given their average $S$ is the orthogonal projector onto the 21-dimensional space of part (a). The same matrix $R$ acts in all four slots of \eqref{eq:D}, so permuting the slots before or after $D(R)$ gives the same result: $SD(R)=D(R)S$ and $SP=PS$. Then $(SP)^2=S^2P^2=SP$ and $(SP)^T=PS=SP$. A tensor $C=SPC'$ is fixed by both $S$ and $P$, and a tensor fixed by both is fixed by $SP$, so $SP$ projects onto the allowed elastic tensors. A symmetric matrix that equals its square has eigenvalues $\lambda=\lambda^2$, that is 0 or 1, and its trace counts the ones. Thus
\begin{equation}
N=\mathrm{tr}(SP)=\frac1{|G|}\sum_{R\in G}\chi(R),\qquad \chi(R)=\mathrm{tr}\left(SD(R)\right).
\label{eq:count}
\end{equation}
In a basis whose first 21 vectors span the range of $S$ and whose other 60 span its null space, $S$ is diagonal with ones and zeros, so $\chi(R)$ is the trace of $D(R)$ restricted to the 21-dimensional space. It is the character of that representation.

Two further facts follow from $P=P^T=P^2$. First, $\bar C=PC$ is the invariant tensor closest to $C$ in the Frobenius norm $\|C\|^2=C\cdot C$. For any invariant $B$, write $C-B=(C-\bar C)+(\bar C-B)$. The cross term is $(1-P)C\cdot P(\bar C-B)=P(1-P)C\cdot(\bar C-B)=0$, so $\|C-B\|^2=\|C-\bar C\|^2+\|\bar C-B\|^2$, which is least for $B=\bar C$. Second, consider $K=\tfrac19C_{iijj}$, the modulus for a uniform dilation of a stress-free reference (under an isotropic stress $\sigma\,\delta_{ij}$ the curvature $V\,d^2E/dV^2$ along this path is $K-\sigma/3$ instead): $\eta_{ij}=e\,\delta_{ij}$ changes the volume by the fraction $3e$ to first order and costs $\tfrac12C_{iijj}e^2=\tfrac12K(3e)^2$. It is the scalar product of $C$ with $T_{ijkl}=\tfrac19\delta_{ij}\delta_{kl}$, which is invariant because $R_{ia}R_{ja}=\delta_{ij}$. So $T\cdot PC=PT\cdot C=T\cdot C$, and averaging leaves $K$ unchanged.

The average over the point group projects any elastic tensor onto the nearest one with the crystal's symmetry, and the number of independent constants is the group average of the character $\chi(R)$. It remains to evaluate this character, count the constants, and work out the averaged tensors for cubic and hexagonal crystals.
